# Why the second-harmonic minimum need not mark flat band

Bulk silicon has inversion symmetry. In the electric-dipole approximation it therefore emits no second harmonic (SH) until a static field $E$ breaks that symmetry, and the amplitude then starts linearly in $E$. If this were the whole signal, reversing a small field would reverse the amplitude and leave the intensity unchanged. The intensity would be even in $E$ to leading order, with its minimum at $E=0$.

The silicon surface has no inversion symmetry, so a field-independent amplitude is also allowed. Unless the two amplitudes are in quadrature, their interference gives the intensity a term linear in $E$, and the minimum moves.

Dimensions and scaling fix the form of the displacement. Divide the field-independent amplitude by the coefficient that multiplies the static field. The quotient $a$ is a field times a length, hence a complex voltage. Near flat band the field-induced amplitude is linear in the bias, so multiplying $a$ and the bias by a common factor only rescales the intensity. The offset must then be proportional to $|a|$. Its prefactor can depend on the phase of $a$ and on two dimensionless ratios: Debye length to optical length (complex, because silicon absorbs), and silicon capacitance to dielectric capacitance.

## The belief and its appeal

The belief is this: sweep the gate of a metal/dielectric/silicon stack, record the SH intensity, and the bias of the minimum is the flat-band voltage $V_{FB}$. The method needs no capacitance measurement, and its premise is sound: the field-induced signal does vanish at flat band. The error lies in passing from the zero of one amplitude to the minimum of the squared modulus of a sum.

Take first an amplitude $A+Bs$, with $A$ and $B$ complex constants and $s$ a real measure of the field. Then

$$I(s)=|A+Bs|^2=|A|^2+2s\,\mathrm{Re}(AB^*)+s^2|B|^2 .$$

Setting $dI/ds=0$ gives

$$s_*=-\frac{\mathrm{Re}(AB^*)}{|B|^2},\qquad I(s_*)=|A|^2-\frac{[\mathrm{Re}(AB^*)]^2}{|B|^2}=\frac{[\mathrm{Im}(AB^*)]^2}{|B|^2}.$$

The last step uses $|A|^2|B|^2=[\mathrm{Re}(AB^*)]^2+[\mathrm{Im}(AB^*)]^2$. The part of $A$ in phase or antiphase with $B$ displaces the minimum; the part in quadrature keeps it above zero. A dip that stays above zero thus reveals a quadrature part, but does not locate $s=0$.

One might hope that the phases of a real stack happen to be in quadrature. To see what that requires, $B$ must be derived.

## The field-induced amplitude

Let $z$ point into the silicon, with time factor $e^{-i\omega t}$. The pump is undepleted, and one effective tensor combination describes the field-induced source. The driven polarization is then proportional to $E(z)e^{2ik_1z}$, where $k_1$ is the normal wavevector of the pump in silicon. For a scalar SH wave $u$ with normal wavevector $k_2$ in silicon,

$$u''+k_2^2u=-E(z)e^{2ik_1z},$$

apart from a constant factor. Multiply by $e^{ik_2z}$ and integrate over the silicon. Two integrations by parts leave only boundary terms on the left:

$$\Big[(u'-ik_2u)e^{ik_2z}\Big]_0^\infty=-\int_0^\infty E\,e^{iKz}dz,\qquad K=2k_1+k_2 .$$

Deep inside, $u\propto e^{ik_2z}$ and the upper term vanishes. Outside, the wave leaves towards negative $z$, so $u'(0)=-ik_0u(0)$, with $k_0$ the outside wavevector. Hence

$$u(0)=\frac{i}{k_0+k_2}\,F,\qquad F=\int_0^\infty E(z)e^{iKz}dz .$$

A source sheet at the surface carries the same prefactor, which drops out of the comparison. Gate layers between silicon and air replace $k_0$ by another constant, and so alter only this common prefactor. Constant differences in polarization factors are absorbed in $a$. The signal is therefore

$$I\propto|a+F|^2,$$

with $a$ assumed independent of bias. Both $a$ and $F$ are in volts.

The field follows from Poisson's equation. Let $p$ and $n$ be the bulk hole and electron densities, $\psi$ the potential relative to the bulk, and $u_\psi=q\psi/kT$. For Boltzmann carriers in quasi-equilibrium,

$$\psi''=\frac{q}{\varepsilon_s}\left[p-n+n e^{u_\psi}-p e^{-u_\psi}\right].$$

Since $\psi''=d(\psi'^2/2)/d\psi$ and $E=-\psi'$, integration from the neutral bulk gives

$$E^2=\frac{2kT}{\varepsilon_s}\left[p(e^{-u_\psi}+u_\psi-1)+n(e^{u_\psi}-u_\psi-1)\right],$$

where $E$ has the sign of $\psi$. With $L_D^2=\varepsilon_skT/[q^2(p+n)]$ and $r=(p-n)/(p+n)$, expansion to third order in $u_\psi$ gives

$$E^2=\frac{\psi^2}{L_D^2}\left(1-\frac{r u_\psi}{3}+\dots\right),\qquad E=\frac{\psi}{L_D}\left(1-\frac{r u_\psi}{6}+\dots\right).$$

Now replace depth by potential. Because $E\,dz=-d\psi$,

$$F(\psi_s)=\int_0^{\psi_s}e^{iKz}d\psi,\qquad z=\int_\psi^{\psi_s}\frac{d\psi'}{E(\psi')},$$

where $\psi_s$ is the surface potential. Differentiate with respect to $\psi_s$. The upper limit lies at $z=0$ and contributes 1; inside the integral, $\partial z/\partial\psi_s=1/E(\psi_s)$. Therefore

$$\frac{dF}{d\psi_s}=1+\frac{iKF}{E(\psi_s)} .$$

Near flat band put $F=f\psi_s+g\psi_s^2$. The constant terms give $f=1+iKL_Df$, so

$$f=\frac{1}{1-iKL_D}.$$

The terms linear in $\psi_s$ give $2g=iKL_D[g+frq/(6kT)]$, so

$$g=\frac{iKL_D\,f\,r}{6(kT/q)(2-iKL_D)} .$$

## The offset

With $A=a$, $B=f$ and $s=\psi_s$, the first result gives $\psi_*=-\mathrm{Re}(af^*)/|f|^2=-\mathrm{Re}(a/f)$.

The gate bias divides between silicon and dielectric:

$$V-V_{FB}=\psi_s+\frac{\varepsilon_sE_s}{C_{ox}} ,$$

where $E_s$ is the field at the silicon surface and bias-independent charges are included in $V_{FB}$. Near flat band $E_s=\psi_s/L_D$. With $C_s=\varepsilon_s/L_D$,

$$\boxed{V_{min}-V_{FB}=-\left(1+\frac{C_s}{C_{ox}}\right)\mathrm{Re}\left[a(1-iKL_D)\right]}$$

This is the leading order in $a$, valid when $|a(1-iKL_D)|\ll kT/q$. Written out, the real part is

$$\mathrm{Re}[a(1-iKL_D)]=(1+L_D\,\mathrm{Im}K)\,\mathrm{Re}\,a+(L_D\,\mathrm{Re}K)\,\mathrm{Im}\,a .$$

Neither a real nor an imaginary $a$ protects flat band. An imaginary $a$ would do so if all the field-induced light came from the surface plane. The field extends over a depth $L_D$, however, and propagation through that depth turns the phase of $F$.

Neither very heavy nor very light doping removes the offset in general, although for some phases of $a$ it vanishes at one particular $L_D$. When $L_D$ is small and $\mathrm{Re}\,a\neq0$, the law tends to $-(C_s/C_{ox})\mathrm{Re}\,a$, which grows as $1/L_D$. When $L_D$ is large and $\mathrm{Im}(Ka)\neq0$, it tends to $-L_D\,\mathrm{Im}(Ka)$, which grows as $L_D$. Both statements hold $a$ and $C_{ox}$ fixed and require the small-amplitude condition and Boltzmann statistics. In the stack considered below, Boltzmann statistics fail before the first limit is reached.

## The exceptional phase

Flat band is stationary when the linear term vanishes: $a=0$ or

$$\mathrm{Re}[a(1-iKL_D)]=0 .$$

This condition holds for any $|a|$, because the slope at flat band involves only $a$ and the first derivative of $F$. Stationary does not mean minimal, however. The coefficient of $\psi_s^2$ in $|a+f\psi_s+g\psi_s^2|^2$ is

$$|f|^2+2\,\mathrm{Re}(a^*g).$$

If the second term is negative, flat band becomes a local maximum once $|a|$ exceeds

$$a_c=\frac{|f|^2}{2|\mathrm{Re}(e^*g)|},\qquad e=\frac{a}{|a|}.$$

## A high-k stack in numbers

Consider a thin TiN gate on 4.0 nm HfO2 (relative permittivity 20), 0.8 nm SiO2 (3.9) and p-type silicon with $10^{17}$ acceptors per cm³ at 300 K. The pump is at 800 nm and 45°. Layer data and the silicon indices, $3.69+0.0065i$ at the pump and $5.57+0.387i$ at the SH, are rough typical values. I choose $a=0.05$ V at a phase of 210°, so $a=-0.0433-0.0250i$ V. Bias is counted from flat band, so the TiN work function is not needed.

The dielectric capacitance is 2.19 μF/cm² and $L_D=12.9$ nm. With $K=0.1437+0.0062i$ nm⁻¹,

$$KL_D=1.858+0.081i,\qquad 1-iKL_D=1.081-1.858i,\qquad 1+\frac{C_s}{C_{ox}}=1.367 .$$

The small-amplitude law gives

$$V_{min}-V_{FB}=-1.367\,[(-0.0433)(1.081)+(-0.0250)(1.858)]\ \mathrm V=0.127\ \mathrm V.$$

The full nonlinear response puts the minimum at **0.103 V**. A separate finite-difference solution of Poisson's equation, followed by direct integration over depth, gives the same value. The third digit depends on the optical constants: with another tabulated pair of silicon indices, $3.675+0.0054i$ and $5.613+0.296i$, the minimum moves by about 0.002 V, to 0.1015 V. The linear law is 24% too high relative to the full result. Its condition is not met here: the surface potential at the minimum is 0.083 V, about three times $kT/q$.

The minimum can be checked by hand. There $F$ has modulus 0.0298 V and phase 72°, so $F=0.0092+0.0283i$ V and the total amplitude is $a+F=-0.0341+0.0033i$ V. The surface field is 0.0424 MV/cm, or 0.00424 V/nm, and the differential equation gives $dF/d\psi_s\approx0.03+0.27i$. The two complex numbers are perpendicular within rounding, as a stationary modulus requires. The squared modulus, divided by $|a|^2$, is 0.47: the signal at the supposed flat band is less than half that at the true one.

Reading the minimum as flat band places $V_{FB}$ too high by 0.103 V. Assigned to a charge sheet at the silicon interface, the error is a fictitious negative charge of

$$C_{ox}\times0.103\ \mathrm V=0.225\ \mu\mathrm{C/cm^2},$$

or $1.4\times10^{12}$ elementary charges per cm².

The exceptional phase has two branches, 180° apart. On the favourable one, at $150°$, flat band remains the lowest point at least up to $|a|=0.5$ V for biases within about $\pm1.9$ V. On the other it fails at much smaller amplitude. On this unfavourable branch, at $-30°$, the critical amplitude is 0.076 V. Flat band ceases to be the lowest point slightly earlier, near 0.071 V: at 0.074 V it is still a local minimum, but another, lower by about 1% in intensity, lies 0.15 V away. At 1.5 times the critical amplitude flat band is a local maximum, and the lowest intensity in the bias range studied lies 0.26 V away.

## What the curve can and cannot tell

In the linear regime write $F=b(V-V_{FB})$, with $b=f/(1+C_s/C_{ox})$. For any real $\delta$, the replacements

$$a\to a+b\delta,\qquad V_{FB}\to V_{FB}+\delta$$

leave $a+F$ unchanged. The intensity cannot fix $V_{FB}$ when $a$ is unknown, and measuring the optical phase as well does not help, since the complex amplitude itself is unchanged.

The nonlinear silicon response breaks this degeneracy. I compared how the intensity curve between $-0.4$ and $+0.6$ V responds to four unknowns: overall scale, real and imaginary parts of $a$, and $V_{FB}$. With each response normalized, the ratio of smallest to largest singular value is zero within rounding for the linear model and 0.07 for the full one. A fit can thus locate flat band near these parameters, provided that $K$, the doping, $C_{ox}$ and the charge model are known and the noise is low enough. A doping 10% above the assumed value would by itself misplace flat band by about 0.008 V.

Rotating the sample gives a further check. On Si(001) with p-polarized pump and SH, the contribution of a normal static field does not depend on azimuth $\phi$, while $a$ may contain a term in $\cos4\phi$ from the electric-quadrupole response of the bulk. Since $V_{FB}$ does not depend on $\phi$, a minimum that moves can mark flat band at no more than one of its positions. A minimum that stays put proves nothing.

The movement can be small. Adding $0.015\cos4\phi$ V to $a$ puts the minimum at 0.098 V for $\phi=0$ and 0.107 V for 45°. The linear law would give a difference of 0.044 V. To first order, a real change $\delta a$ displaces the minimum in proportion to $\delta a\,\mathrm{Re}(dF/d\psi_s)$. This real part is 0.23 at flat band but only about 0.03 at the actual minimum, where the added term is almost perpendicular to the path of $F$. A 9 mV movement thus accompanies an offset of about 100 mV.

## How far the model reaches

The layer thicknesses, permittivities and doping lie in the regime of TiN/HfO2/SiO2/Si stacks, but $a$ is a chosen value. In a real stack it depends on the interface, the polarizations, the azimuth and any SH from the TiN, so 0.10 V is a result of this example and not a typical offset. The assumption most strongly broken, among those sized here, is that the pump creates no carriers. For an average power of 1 mW in a spot of 50 μm radius, a diffusion estimate without recombination or gate absorption gives about $10^{16}$ extra pairs per cm³. With flat quasi-Fermi levels the minimum then moves from 0.103 to 0.16 V, while flat band stays at zero in this model. At 0.01 mW it is at 0.104 V. Recombination and gate absorption would lower this density. The estimate also averages over the pulses. That is reasonable at a repetition rate of 80 MHz, where one pulse adds about $4\times10^{14}$ pairs per cm³, but not at kilohertz rates.

The other effects sized are smaller. At 358 K, with optical constants held fixed, the minimum is at 0.110 V. Interface traps at $10^{12}$ cm⁻² eV⁻¹ would stretch the bias by about 0.006 V. If the dielectric's effective third-order coefficient, with optical-field factors included, is taken as 0.01 of silicon's, its field-induced amplitude is 0.7% of $|F|$. For p-polarized light these factors can be large, because the normal optical field is stronger in the oxide than in silicon. If 0.01 is instead the ratio of the bare coefficients, an estimate with fully symmetric isotropic tensors and refractive indices near 1.46 (SiO2) and 2.0–2.1 (HfO2) gives about 12% of $|F|$ and moves the minimum by about 0.01 V, in a direction set by the sign of the ratio. The SiO2 field, 0.13 MV/cm, is far below a breakdown field of roughly 10 MV/cm. A rough barrier estimate of direct hole tunnelling gives $10^{-14}$ A/cm², but plausible masses and barriers change this by several orders of magnitude, and electrons and trap-assisted paths are omitted. The bulk hole density is 0.4% of the valence-band effective density, so Boltzmann statistics are adequate at the minimum, where the surface is depleted. They are not adequate at $-0.4$ V, where the surface hole density is about equal to the band density. Fermi–Dirac statistics raise the intensity there by about 4%, and fitting such a curve with the Boltzmann model would misplace flat band by about 0.009 V if all points have equal absolute weight, or by about 0.003 V if they have equal relative weight. Quantum confinement of the accumulated holes is not included. Slow charging under illumination is not included; it would move $V_{FB}$ itself during a sweep.

In the example, the intensity relative to flat band is 5.1 at $-0.2$ V, 0.47 at $+0.1$ V, 0.90 at $+0.3$ V and 2.0 at $+0.6$ V. To use the minimum as a flat-band marker, one must first show that its displacement, computed from the full response for every plausible $a$, is negligible for the accuracy required. A small value of the linear law is not enough. On the unfavourable branch, at $|a|=0.065$ V and one degree from the exceptional phase, the law gives 0.003 V, but the lowest point lies about 0.02 or 0.035 V from flat band, depending on the side, in a dip so shallow that its intensity is within 0.3% of the flat-band value. Otherwise $V_{FB}$ must come from a fit of the full nonlinear curve or from another measurement.

## Values computed for the example and the checks

```
Layers: SiO2 0.8 nm (k 3.9), HfO2 4.0 nm (k 20.0)
Acceptors 1.0e+17 cm^-3, T 300 K, Si permittivity 11.7
Pump 800 nm, angle 45 deg
Si index at pump 3.6900+0.0065j, at SH 5.570+0.387j
Equivalent oxide thickness 1.580 nm
C_ox 2.186 uF/cm2
K 0.1437 + 0.00623 i 1/nm; 1/|K| 6.95 nm
Debye length 12.93 nm; 1 + C_s/C_ox 1.3666
K L_D 1.8576 + 0.0806 i
f: modulus 0.4653, phase 59.81 deg
g: modulus 2.000 1/V, phase -165.94 deg
a: modulus 0.050 V, phase 210.0 deg
Offset, small-amplitude law 0.1274 V
Offset, full minimum 0.1031 V (direct road 0.1031 V)
At minimum: psi_s 0.0830 V, dielectric drop 0.0201 V
At minimum: silicon surface field 0.0424 MV/cm
At minimum: F modulus 0.0298 V, phase 71.98 deg
Intensity at minimum / at flat band 0.4691
  bias from flat band -0.4 V: relative intensity 9.0916
  bias from flat band -0.2 V: relative intensity 5.1065
  bias from flat band +0.0 V: relative intensity 1.0000
  bias from flat band +0.1 V: relative intensity 0.4694
  bias from flat band +0.2 V: relative intensity 0.6402
  bias from flat band +0.3 V: relative intensity 0.8997
  bias from flat band +0.4 V: relative intensity 1.1892
  bias from flat band +0.6 V: relative intensity 1.9621
False charge if misread 1.407e+12 cm^-2
  the same 0.2254 uC/cm2
cos(4 phi) part of a 0.015 V
Minimum at azimuth 0 deg 0.0982 V, 45 deg 0.1070 V
Exceptional phase of a -30.19 deg (unfavourable sign)
Slope at flat band: example -2.954e-02 V
Slope at flat band: exceptional phase 7.6e-09 V
Critical amplitude 0.0756 V
Curvature at 0.5 and 1.5 critical 0.1159, -0.1159
Minimum at 1.5 critical amplitude 0.2618 V
Singular-value ratio: linear 8.2e-13, full 7.2e-02
Relative error of F, two roads 7.3e-05
Relative error of depth integral, wave equation 6.3e-07
Small-amplitude law, worst scaled error 1.6e-04
Photocarriers: spot radius 50 um, D 18 cm2/s
  0.01 mW: 9.56e+13 cm^-3, minimum 0.1040 V
  1.00 mW: 9.56e+15 cm^-3, minimum 0.1605 V
Minimum at 358 K 0.1096 V
Trap stretch-out for 1e12 /(cm2 eV) 0.0061 V
Dielectric SH (coefficient ratio 0.01) / F 6.7e-03
SiO2 field 0.127 MV/cm (breakdown roughly 10)
Direct hole tunnelling, rough 1e-14 A/cm2
Bulk holes / band density 2.7e19 cm^-3: 0.0037
```
